# Does a P²Q² Phonon Coupling Select a Ferroelectric Polarization Direction?

## Question

I am modelling a ferroelectric with polarization \(P\) along \(z\). A mid-infrared pulse drives a phonon \(Q\) polarized along \(x\), and the coupling energy is \(\gamma P^2Q^2\) with \(\gamma>0\). Expanding about the polarized state, \(P=P_0+p\), I find a term \(2\gamma P_0\,pQ^2\). Since \(Q^2\) is never negative, this is a one-way force towards negative \(P\).

Does it follow that the pulse favours the "down" domain? If I make it strong enough, can I use it to write "down" everywhere, whatever the initial domain pattern?

## Answer

No. The coefficient \(2\gamma P_0\) belongs to the domain about which you expanded. In the opposite domain it has the opposite sign, and the force there points towards positive \(P\). With \(\gamma>0\) the coupling pushes \(P\) towards zero in both domains. A strong pulse may reverse a domain, but it then reverses the opposite domain too.

### The model and its symmetry

Let the energy per unit cell be

\[
U=-\frac a2P^2+\frac b4P^4+\frac{k_0}{2}Q^2+\gamma P^2Q^2-ZQE_x(t),
\]

with \(a,b>0\). Here \(Q\) is a mass-weighted coordinate, \(Z\) its effective charge and \(E_x\) the field inside the crystal. Without a drive, \(Q=0\) and \(\partial U/\partial P=-aP+bP^3=0\), so the two domains are \(P=sP_0\), with \(s=\pm1\) and \(P_0^2=a/b\).

If \(P\) has inertia \(\mu\) and both modes have damping rate \(\Gamma\), then

\[
\mu(\ddot P+\Gamma\dot P)=aP-bP^3-2\gamma PQ^2,
\]
\[
\ddot Q+\Gamma\dot Q=-(k_0+2\gamma P^2)Q+ZE_x(t).
\]

Replace \(P\) by \(-P\), leaving \(Q\) and \(E_x\) alone. Every term of the first equation changes sign, and the second is unchanged. A solution starting at rest at \(P_0\) therefore becomes a solution starting at rest at \(-P_0\). Because the initial state fixes the solution,

\[
P_-(t)=-P_+(t),\qquad Q_-(t)=Q_+(t).
\]

This holds for any pulse strength in the model, not just for small \(p\). The common part \(C=(P_++P_-)/2\), which would reveal a preference for one sign, is zero.

The underlying symmetry is the mirror \(z\to-z\) of the parent crystal. It reverses \(P\) but not \(Q\) or \(E_x\), so it forbids \(PQ^2\) and permits \(P^2Q^2\). An explicit cage of ions shows this without assuming the coupling. Put an ion at the centre of six fixed neighbours, 2.0 Å away, each repelling it with energy \(A e^{-r/\rho}\), where \(A=1000\) eV and \(\rho=0.3\) Å. Summing the pair energies gives an \(x^2z^2\) coefficient \(\gamma_c=-29.7\) eV/Å\(^4\). Since

\[
\frac{\partial^3}{\partial x^2\partial z}(\gamma_cx^2z^2)=4\gamma_cz,
\]

the expected derivatives at \(z=\pm0.05\) Å are \(\mp5.93\) eV/Å\(^3\). The direct sum gives \(\mp5.95\), the small difference being due to higher powers of \(z\). At \(z=0\) the derivative vanishes. Strengthening the top neighbour by 10% breaks the mirror and makes it \(-0.81\) eV/Å\(^3\) there: a true \(PQ^2\)-type term has appeared. The ion's rest position also moves, to \(z=-0.020\) Å, where the derivative is \(+1.62\) eV/Å\(^3\); the sign of this term therefore depends on the point of expansion. The negative \(\gamma_c\) also shows that the mirror symmetry does not require the coupling to be positive; \(\gamma>0\) is an assumption of the model.

### Where the apparent direction comes from

Write \(P=sP_0+p\). Since \(s^2=1\),

\[
\gamma P^2Q^2=\gamma P_0^2Q^2+2\gamma sP_0\,pQ^2+\gamma p^2Q^2.
\]

The first term stiffens the infrared mode equally in both domains. The second gives the force on \(p\)

\[
F_s=-\frac{\partial}{\partial p}(2\gamma sP_0pQ^2)=-2\gamma sP_0Q^2 .
\]

For \(\gamma>0\) it points towards \(P=0\) from either side; for \(\gamma<0\) it points away from zero. (In the latter case this energy needs further stabilizing terms at large amplitude.) Using the \(s=+1\) coefficient in the \(s=-1\) domain amounts to adding a mirror-breaking term by hand.

To find the motion, expand the restoring force as well:

\[
\begin{aligned}
aP-bP^3&=asP_0+ap-b(sP_0^3+3P_0^2p+3sP_0p^2+p^3)\\
&=-2ap-3bsP_0p^2-bp^3,
\end{aligned}
\]

where \(bP_0^2=a\) was used. For small \(p\), drop \(p^2\), \(p^3\) and \(pQ^2\). With \(\omega^2=2a/\mu\),

\[
\ddot p+\Gamma\dot p+\omega^2p=-\frac{2\gamma sP_0}{\mu}Q^2(t).
\]

The response of this damped oscillator to a unit impulse is \(G(\tau)=e^{-\Gamma\tau/2}\sin(\omega_d\tau)/\omega_d\), with \(\omega_d^2=\omega^2-\Gamma^2/4\). Adding the impulses gives

\[
p(t)=-\frac{2\gamma sP_0}{\mu}\int_{-\infty}^{t}G(t-t')Q^2(t')\,dt'.
\]

Reversing the field reverses \(Q\) and leaves \(Q^2\) unchanged. Changing the domain reverses \(p\).

### A numerical case

I take rough values in the regime of tetragonal PbTiO\(_3\): \(P_0=75\) µC/cm², a soft mode at 4.5 THz and an infrared mode at \(\Omega/2\pi=15\) THz. The other parameters are model choices: a well depth of 50 meV per cell, cell volume \(v=0.063\) nm³, \(Z=0.8\,e/\sqrt{\mathrm u}\), \(\Gamma=2\) ps\(^{-1}\), and \(\gamma=0.009\) meV/[(µC/cm²)² Å² u]. The pulse has an internal peak field of 5 MV/cm and an intensity width of 0.15 ps. Light travels along \(y\), so a uniform \(P_z\) is transverse to the propagation and creates no bulk depolarizing field.

The well depth is \(-U(P_0)=aP_0^2/2-aP_0^2/4=aP_0^2/4\), hence

\[
a=\frac{4(50)}{75^2}=0.0356\ \frac{\mathrm{meV}}{(\mu\mathrm C/\mathrm{cm}^2)^2}.
\]

The force divided by \(Q^2\) is \(-2(0.009)(75)s=-1.35s\) meV/[(µC/cm²) Å² u].

Integrating the full equations gives a peak \(|Q|\) of 0.377 Å√u. The largest shifts, 0.165 ps after the pulse centre, are

\[
p_+=-1.67,\qquad p_-=+1.67\ \mu\mathrm C/\mathrm{cm}^2.
\]

A static estimate gives the scale. Let \(I\) be the cycle mean of \(Q^2\). At the peak amplitude \(I\approx0.377^2/2=0.071\) Å² u, and balancing \(2a|p|\) against \(2\gamma P_0I\) gives

\[
|p|\approx\frac{\gamma P_0I}{a}=\frac{0.009(75)(0.071)}{0.0356}\approx1.35\ \mu\mathrm C/\mathrm{cm}^2.
\]

The dynamic value can be larger: a suddenly applied constant force makes an undamped oscillator overshoot to twice its static shift. Here \(Q^2\) builds up over a time comparable with the soft-mode period, \(1/(4.5\ \mathrm{THz})=0.22\) ps, so the force is not sudden and the overshoot is much smaller. Damping of \(P\) matters little here: without it the shift is 1.68 µC/cm². In a weaker run at 1 MV/cm, the convolution formula agrees with the full motion in both domains to 0.10% of the largest shift.

An equal mixture of domains keeps zero mean polarization. Its mean \(P^2\) nevertheless falls by 4.4%. A signal that depends only on \(P^2\) can therefore change although no direction has been selected.

### Can a stronger pulse write a domain?

First hold \(I\) fixed and average over the fast infrared cycle. The polarization then moves in

\[
U_I(P)=-\frac{a-2\gamma I}{2}P^2+\frac b4P^4.
\]

Its nonzero minima satisfy \(bP^2=a-2\gamma I\), or

\[
P^2=P_0^2\left(1-\frac{2\gamma I}{a}\right).
\]

They approach zero symmetrically and merge at \(I=a/(2\gamma)=1.98\) Å² u.

If \(I\) is switched on suddenly and damping is absent, less is needed. The starting energy is

\[
U_I(\pm P_0)=-\frac{a-2\gamma I}{2}P_0^2+\frac a4P_0^2
=P_0^2\left(\gamma I-\frac a4\right).
\]

Below the merging point, the barrier top is \(U_I(0)=0\). The system passes over it if \(I>a/(4\gamma)=0.99\) Å² u. Integration from both domains confirms this: at 0.97 times the threshold neither crosses \(P=0\), and at 1.03 times both do.

For the actual pulse, with damping, I scanned the peak field from 10 to 40 MV/cm in steps of 1 MV/cm. Crossing first occurs at 23 MV/cm and at every higher scanned field, 18 in all. Yet in only 10 of these is \(P\) on the opposite side at 4.5 ps; in the other eight it has come back. Both starting domains give the same verdict at each field. Where reversal occurs, up becomes down and down becomes up. That is a toggle. Obtaining "down" from a known "up" domain does not show that the pulse selects "down".

A long drive can instead erase the memory of the initial sign. Consider blocks of 50 cells moving together, with thermal noise at 300 K. Hold \(I\) at 1.5 times its merging value for 10 ps, ramp it to zero over 5 ps, and let the blocks settle for 5 ps. Of 2000 blocks starting up, a fraction 0.493 ends up; of 2000 starting down, 0.503 does. The standard error for a fair choice is \(\sqrt{0.25/2000}=0.011\), so both agree with one half.

Now repeat this with a static field of \(+0.3\) MV/cm along \(z\). All blocks in both groups end up. The drive has removed the barrier, while the field has supplied the direction. In this model the field alone could not switch a block, since uniform switching needs \(2aP_0/(3\sqrt3\,v)\approx2.6\) MV/cm. Real films switch by nucleation and domain-wall motion at fields well below this intrinsic value, so such a bias may pole them without any drive. This is a limiting calculation with a prescribed \(I\), not a practical protocol: a harmonic mode has mean total energy \(kI\), here about \(819\times2.96\) meV, or 2.4 eV per cell.

### What can distinguish the domains?

**A field along \(z\).** A pump tilted by 5° has \(E_z=5\sin5^\circ=0.436\) MV/cm. It adds \(vE_z\) to the force on \(P\), in the same direction in both domains. For steady oscillation at \(\Omega\), neglecting damping, the amplitude is

\[
|p_z|=\frac{vE_z}{\mu(\Omega^2-\omega^2)}=0.24\ \mu\mathrm C/\mathrm{cm}^2.
\]

The full pulse calculation gives a peak common part of 0.25 µC/cm², about 15% of the 1.67 µC/cm² shift. This is a rapid oscillation that changes sign with the field. Because the pump frequency lies above the soft mode, the displacement is opposite to the instantaneous \(E_z\). It is not by itself a lasting selection.

**An infrared mode parallel to \(P\).** The mirror now reverses \(Q\) and \(E\) as well. Inversion of the parent crystal maps \((P,Q,E)\) to \((-P,-Q,-E)\), so the relation between domains becomes

\[
P_-[E]=-P_+[-E],
\]
\[
C[E]=\tfrac12\{P_+[E]-P_+[-E]\}=-C[-E].
\]

The domains may respond differently, but their common part is odd in the field. It reverses when the carrier phase changes by \(\pi\), and it cancels between two such pulses. Terms such as \(\kappa PQ^3\) and \(P^3Q\) are allowed, as is direct driving of \(P\). The last two can contribute at first order in \(E\).

With \(\kappa PQ^3\) alone added, the common part starts at third order. One contribution is the direct force \(-\kappa Q^3\). Another arises because \(-3\kappa sP_0Q^2\) drives a second-order correction \(Q_2\propto s\); the force \(-4\gamma sP_0Q_1Q_2\), where \(Q_1\) is the linear response, then contains \(s^2=1\). For \(\kappa=0.3\) meV/[(µC/cm²)(Å√u)³], doubling the field from 0.5 to 1 MV/cm multiplies the root-mean-square common part by 8.005, close to \(2^3\). At 5 MV/cm its peak is 0.012 µC/cm². That small value applies to this \(\kappa\), with direct driving of \(P\) switched off; it is not a general bound.

### How far the example can be trusted

The polarization and frequencies are typical of PbTiO\(_3\) only in a rough sense, and \(\gamma\) has not been computed for that material. A real film can break the assumed symmetry, for example through unlike electrodes or a built-in field. Take a built-in field of 0.1 MV/cm. Since \(1\) MV/cm × \(1\) µC/cm² × \(v\) is 0.393 meV, it shifts both domains by \(\delta=0.0393/(2a)=0.55\) µC/cm² in the same direction. The static pulse-induced shift is \(-2\gamma PI/(3bP^2-a)\) at small \(I\). Its numerator changes by the fraction \(s\delta/P_0\) and its denominator by \(3s\delta/P_0\), so its magnitude changes by \(-2s\delta/P_0\), or \(\mp1.5\%\). The domains then differ by about 3% in this static response. For the 5 MV/cm pulse, integrating the full equations with the built-in field gives a difference of about 5% in the largest shift, mainly because the overshoot also depends on the soft-mode frequency.

One important omitted motion is transverse. With a rough transverse soft frequency of 2.6 THz and the same inertia, the pump directly drives \(P_x\) with an amplitude of about 2.6 µC/cm² by the steady formula (2.7 at the peak of the actual pulse), more than the calculated shift of \(P_z\). The number 1.67 is therefore a model result, not a prediction for PbTiO\(_3\). The mirror argument survives, because \(P_x\) does not change sign under \(z\to-z\) and must couple evenly to \(P_z\). Thermal and zero-point motion of \(Q\), 0.20 Å√u rms, is also appreciable, but its equilibrium effect on \(|P|\) is the same in both domains.

The pulse deposits 89 meV per cell. With the classical heat capacity \(15k_B\) of five atoms, this would heat the lattice by about 69 K. At the first crossing field the corresponding figures are 1.8 eV and 1400 K. PbTiO\(_3\) loses its ferroelectricity at roughly 760 K, so the fixed double well is no longer credible there.

Interband tunnelling also becomes less remote. For a gap \(E_g\) and reduced mass \(m_r\), a two-band model has the decay constant \(q(\epsilon)=(\sqrt{m_rE_g}/\hbar)\sqrt{1-4\epsilon^2/E_g^2}\) at energy \(\epsilon\) from midgap. In a field \(E\), \(dx=d\epsilon/(eE)\), and the tunnelling exponent is

\[
B=\frac{2}{eE}\int_{-E_g/2}^{E_g/2}q\,d\epsilon
=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar eE},
\]

because the square root integrates to \(\pi E_g/4\). For \(E_g=3.4\) eV and \(m_r=0.5m_e\), \(B\) falls from 50 at 5 MV/cm to 11 at 23 MV/cm. This treats the field as static; allowing for its 15 THz oscillation lowers the first value to about 48.5 and leaves the second at 11. The factor \(e^{-B}\) rises from negligible to about \(10^{-5}\); defects and carrier multiplication are not included. Strain, domain walls, pulse propagation and other phonons are also absent.

For your original plan, the pulse can weaken or toggle the polarization, but the choice of "down" must come from something odd in \(P\), such as a field along \(-z\). The main values are collected in the numerical output below.

## Values computed for the example and the checks

```
Input P0 = 75 uC/cm2; well depth = 50 meV/cell
Input soft, infrared frequencies = 4.5, 15.0 THz
Input gamma = 0.0090 meV/[(uC/cm2)^2 A^2 u]
Input Z = 0.8 e/sqrt(u); cell volume = 0.063 nm3
Input damping rate, both modes = 2.0 1/ps
Input peak field = 5.0 MV/cm; FWHM = 0.15 ps
a = 0.03556 meV/(uC/cm2)^2; b = 6.3210e-06 meV/(uC/cm2)^4
mu = 8.8951e-05 meV ps^2/(uC/cm2)^2
k0 = 819.4, in-domain stiffness = 920.6 meV/(A^2 u)
Infrared frequency at P=0: 14.15 THz
Force/Q^2, + domain: -1.3500 meV/[(uC/cm2) A^2 u]
Force/Q^2, - domain: 1.3500 meV/[(uC/cm2) A^2 u]
Cage: x^2 z^2 coefficient = -29.668 eV/A^4
Cage: d3U/dx2dz at z=+0.05 A: -5.946 eV/A^3
Cage: d3U/dx2dz at z=-0.05 A: 5.946 eV/A^3
Cage, top ion 10% stronger, z=0: -0.813 eV/A^3
Peak |Q| in example = 0.377 A sqrt(u)
Largest shift at t = 0.165 ps after pulse centre
Shift of P, + domain: -1.666 uC/cm2
Shift of P, - domain: 1.666 uC/cm2
Equal mixture: mean P = 0.000 uC/cm2
Equal mixture: change of mean P^2 = -4.39 %
Linear-response error at 1 MV/cm = 0.10 %
Held I = 0.3 A^2 u gives |P| = 69.07 uC/cm2
Minima merge at I = 1.975 A^2 u
Sudden undamped crossing above I = 0.988 A^2 u
Field scan 10-40 MV/cm, step 1 MV/cm
First scanned field with crossing = 23 MV/cm
Scan: 18 of 31 fields cross P=0
Scan: 10 fields have reversed P at 4.5 ps
Memory test: 50 cells/block, 2000 blocks, 300 K
Memory test: hold I = 1.5 I_merge 10 ps, ramp 5 ps, settle 5 ps
No bias: fraction ending + from +, - = 0.493, 0.503
Bias +0.3 MV/cm: same fractions = 1.000, 1.000
Pump tilt 5 deg: peak common part = 0.252 uC/cm2
Pump tilt: steady formula = 0.238 uC/cm2
Collinear kappa = 0.3 meV/[(uC/cm2)(A sqrt(u))^3]
Collinear peak common part = 0.0120 uC/cm2
Collinear common part, 1 versus 0.5 MV/cm: ratio 8.005
Neglected direct P_x amplitude = 2.57 uC/cm2
  with transverse soft frequency 2.6 THz
Thermal and zero-point rms Q = 0.201 A sqrt(u)
Absorbed energy in example = 89.0 meV/cell
Heating estimate in example = 69 K
Absorbed energy at first crossing = 1831 meV/cell
Heating estimate at first crossing = 1417 K
Tunnelling: gap 3.4 eV, reduced mass 0.5 m_e
Tunnelling exponent in example = 50.5
Tunnelling exponent at crossing = 11.0
```
